**Coupled double tensors in an LSJ basis: the 9j formula and its 6j cases**

For states $|(LS)JM\rangle$ and a double tensor of orbital rank $k$ and spin rank $\kappa$ coupled to rank $K$, the reduced element is $\sqrt{(2J+1)(2K+1)(2J'+1)}$ times a 9j symbol times the doubly reduced element. Setting $\kappa=0$ or $k=0$ gives the 6j formulas for orbital and spin operators. The program builds explicit state vectors and operator matrices, with the integrals of the spherical harmonics done by quadrature. It asserts that the formulas reproduce the matrix elements for every projection, both for one electron in s, p and d orbitals (half-integer $J$) and for one electron in each of two p shells (36 states). It also asserts the reduction of the 9j symbol to a 6j symbol in sample cases, the sign from reversing the coupling order, and the eigenvalues of $\mathbf L\cdot\mathbf S$ in ³D. The output lists formula values beside directly computed ones; the largest absolute error in any matrix element is below $10^{-15}$. It also shows that the doubly reduced ³D–³P element is half the product of the summed orbital element and the total-spin element.

## Program and output

```python
# Result under test: for states |(L S) J M> and a double tensor V of orbital
# rank k and spin rank kappa, coupled to total rank K,
#   <LSJ||X^K||L'S'J'> = sqrt((2J+1)(2K+1)(2J'+1))
#                        * 9j{L L' k; S S' kappa; J J' K} * <LS|||V|||L'S'>,
# and its 6j forms for purely orbital (kappa=0) and purely spin (k=0) operators.
# Reduced elements follow
#   <jm|T^k_q|j'm'> = (-1)^(j-m) 3j(j k j'; -m q m') <j||T^k||j'>.
# The direct side uses explicit state vectors and operator matrices.
from functools import lru_cache
import numpy as np
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j, wigner_9j

TOL = 1e-10


def exact(x):
    return Rational(int(round(2 * x)), 2)


def sign(x):
    return -1.0 if int(round(x)) % 2 else 1.0


def projections(j):
    return [j - n for n in range(int(round(2 * j)) + 1)]


def allowed(a, b):
    return [abs(a - b) + n for n in range(int(round(a + b - abs(a - b))) + 1)]


@lru_cache(None)
def three_j(a, b, c, x, y, z):
    if x + y + z != 0 or abs(x) > a or abs(y) > b or abs(z) > c:
        return 0.0
    return float(wigner_3j(*map(exact, (a, b, c, x, y, z))))


@lru_cache(None)
def six_j(a, b, c, d, e, f):
    return float(wigner_6j(*map(exact, (a, b, c, d, e, f))))


def six_j_sum(j1, j2, j3, j4, j5, j6):
    """6j symbol from its definition: a signed sum of products of four 3j symbols."""
    total = 0.0
    for m1 in projections(j1):
        for m2 in projections(j2):
            for m5 in projections(j5):
                m3, m6 = -m1 - m2, m5 - m1
                m4 = m6 - m2
                phase = sign(j1 + j2 + j3 + j4 + j5 + j6
                             - m1 - m2 - m3 - m4 - m5 - m6)
                total += (phase * three_j(j1, j2, j3, -m1, -m2, -m3)
                          * three_j(j1, j5, j6, m1, -m5, m6)
                          * three_j(j4, j2, j6, m4, m2, -m6)
                          * three_j(j4, j5, j3, -m4, m5, m3))
    return total


@lru_cache(None)
def nine_j(a, b, c, d, e, f, g, h, i):
    """9j symbol from its definition: a sum of products of six 3j symbols."""
    total = 0.0
    for ma in projections(a):
        for mb in projections(b):
            mc = -ma - mb
            row = three_j(a, b, c, ma, mb, mc)
            if row == 0.0:
                continue
            for md in projections(d):
                for me in projections(e):
                    mf, mg, mh = -md - me, -ma - md, -mb - me
                    mi = -mc - mf
                    total += (row * three_j(d, e, f, md, me, mf)
                              * three_j(g, h, i, mg, mh, mi)
                              * three_j(a, d, g, ma, md, mg)
                              * three_j(b, e, h, mb, me, mh)
                              * three_j(c, f, i, mc, mf, mi))
    return total


def clebsch(a, ma, b, mb, c, mc):
    return (sign(a - b + mc) * np.sqrt(2 * c + 1)
            * three_j(a, b, c, ma, mb, -mc))


def coupling_matrix(a, b, c):
    """Rows: product states (ma, mb); columns: coupled projections."""
    return np.array([[clebsch(a, x, b, y, c, z) for z in projections(c)]
                     for x in projections(a) for y in projections(b)])


@lru_cache(None)
def geometry(j, k, j1, q):
    """Geometrical factor of the Wigner-Eckart theorem for all m, m'."""
    return np.array([[sign(j - m) * three_j(j, k, j1, -m, q, n)
                      for n in projections(j1)] for m in projections(j)])


def reduced(op, k, bra, ket):
    """Reduced element from explicit matrix elements; state = (j, columns)."""
    return sum(np.sum(geometry(bra[0], k, ket[0], q)
                      * (bra[1].T @ op[q] @ ket[1])) for q in projections(k))


def double_reduced(V, k, kappa, bra, ket):
    """Term = ((L, orbital columns), (S, spin columns))."""
    (L, A), (S, B) = bra
    (L1, A1), (S1, B1) = ket
    left, right = np.kron(A, B), np.kron(A1, B1)
    shape = (A.shape[1], B.shape[1], A1.shape[1], B1.shape[1])
    total = 0.0
    for q in projections(k):
        for p in projections(kappa):
            block = (left.T @ V[q, p] @ right).reshape(shape)
            total += np.einsum('ac,bd,abcd->', geometry(L, k, L1, q),
                               geometry(S, kappa, S1, p), block)
    return total


def level(term, J):
    (L, A), (S, B) = term
    return J, np.kron(A, B) @ coupling_matrix(L, S, J)


def couple(V, k, kappa, K):
    return {Q: sum(clebsch(k, q, kappa, Q - q, K, Q) * V[q, Q - q]
                   for q in projections(k) if abs(Q - q) <= kappa)
            for Q in projections(K)}


def nine_j_formula(L, S, J, L1, S1, J1, k, kappa, K, element):
    return (np.sqrt((2 * J + 1) * (2 * K + 1) * (2 * J1 + 1)) * element
            * nine_j(L, L1, k, S, S1, kappa, J, J1, K))


def orbital_formula(L, L1, S, J, J1, k, element):
    return (sign(L + S + J1 + k) * np.sqrt((2 * J + 1) * (2 * J1 + 1))
            * six_j(L, J, S, J1, L1, k) * element)


def spin_formula(S, S1, L, J, J1, kappa, element):
    return (sign(L + S1 + J + kappa) * np.sqrt((2 * J + 1) * (2 * J1 + 1))
            * six_j(S, J, L, J1, S1, kappa) * element)


def compare(X, K, bra, ket, value):
    """Largest error over every M, Q, M' for a predicted reduced element."""
    return max(np.max(np.abs(bra[1].T @ X[Q] @ ket[1]
                             - value * geometry(bra[0], K, ket[0], Q)))
               for Q in projections(K))


def check_double(V, k, kappa, terms):
    worst, largest = 0.0, 0.0
    coupled = {K: couple(V, k, kappa, K) for K in allowed(k, kappa)}
    for bra in terms:
        for ket in terms:
            L, S, L1, S1 = bra[0][0], bra[1][0], ket[0][0], ket[1][0]
            element = double_reduced(V, k, kappa, bra, ket)
            for J in allowed(L, S):
                for J1 in allowed(L1, S1):
                    left, right = level(bra, J), level(ket, J1)
                    for K, X in coupled.items():
                        value = nine_j_formula(L, S, J, L1, S1, J1,
                                               k, kappa, K, element)
                        worst = max(worst, compare(X, K, left, right, value))
                        largest = max(largest, abs(value))
    assert worst < TOL and largest > 0.1
    return worst


def check_single(op, rank, orbital, terms):
    worst, largest = 0.0, 0.0
    n_orb, n_spin = terms[0][0][1].shape[0], terms[0][1][1].shape[0]
    full = {q: np.kron(m, np.eye(n_spin)) if orbital
            else np.kron(np.eye(n_orb), m) for q, m in op.items()}
    for bra in terms:
        for ket in terms:
            L, S, L1, S1 = bra[0][0], bra[1][0], ket[0][0], ket[1][0]
            for J in allowed(L, S):
                for J1 in allowed(L1, S1):
                    value = 0.0
                    if orbital and S == S1:
                        element = reduced(op, rank, bra[0], ket[0])
                        value = orbital_formula(L, L1, S, J, J1, rank, element)
                    # one orbital state per L, so equal L means same state
                    if not orbital and L == L1:
                        element = reduced(op, rank, bra[1], ket[1])
                        value = spin_formula(S, S1, L, J, J1, rank, element)
                    worst = max(worst, compare(full, rank, level(bra, J),
                                               level(ket, J1), value))
                    largest = max(largest, abs(value))
    assert worst < TOL and largest > 0.1
    return worst, full


# ---- one-electron matrices: angular integrals by quadrature ----
nodes, node_weights = np.polynomial.legendre.leggauss(10)
angles = 2 * np.pi * np.arange(16) / 16
cos_t, phi = [g.ravel() for g in np.meshgrid(nodes, angles, indexing='ij')]
sin_t = np.sqrt(1 - cos_t**2)
grid_weight = np.repeat(node_weights, 16) * 2 * np.pi / 16


def harmonic(k, q):
    """C^k_q = sqrt(4 pi/(2k+1)) Y_kq on the angular grid."""
    polar = {(0, 0): np.ones_like(cos_t), (1, 0): cos_t,
             (1, 1): -sin_t / np.sqrt(2), (2, 0): (3 * cos_t**2 - 1) / 2,
             (2, 1): -np.sqrt(1.5) * sin_t * cos_t,
             (2, 2): np.sqrt(0.375) * sin_t**2}[k, abs(q)]
    return (sign(q) if q < 0 else 1.0) * polar * np.exp(1j * q * phi)


def harmonic_matrices(k, shells):
    Y = np.array([np.sqrt((2 * l + 1) / (4 * np.pi)) * harmonic(l, m)
                  for l in shells for m in projections(l)])
    return {q: np.real((Y.conj() * (grid_weight * harmonic(k, q))) @ Y.T)
            for q in projections(k)}


def angular_momentum(j):
    m = projections(j)
    up = np.zeros((len(m), len(m)))
    for n in range(1, len(m)):
        up[n - 1, n] = np.sqrt(j * (j + 1) - m[n] * (m[n] + 1))
    return {1: -up / np.sqrt(2), 0: np.diag(np.array(m, float)),
            -1: up.T / np.sqrt(2)}


# ---- symbols: definitions against Racah-type closed sums ----
case = (2, 1, 1, 0.5, 0.5, 1, 2.5, 1.5, 2)
assert abs(nine_j(*case) - float(wigner_9j(*map(exact, case)))) < TOL
case = (2, 2.5, 0.5, 1.5, 1, 1)
assert abs(six_j_sum(*case) - six_j(*case)) < TOL and abs(six_j(*case)) > 0.01
for J in (1.5, 2.5):
    for J1 in (0.5, 1.5):
        if abs(J - J1) <= 1:
            zero_spin = nine_j(2, 1, 1, 0.5, 0.5, 0, J, J1, 1)
            closed = sign(2 + 0.5 + J1 + 1) * six_j(2, J, 0.5, J1, 1, 1)
            assert abs(zero_spin - closed / np.sqrt(2 * 3)) < TOL
        zero_orb = nine_j(2, 2, 0, 0.5, 0.5, 1, J, J1 + 1, 1)
        closed = sign(2 + 0.5 + J + 1) * six_j(0.5, J, 2, J1 + 1, 0.5, 1)
        assert abs(zero_orb - closed / np.sqrt(5 * 3)) < TOL
for J in (0.5, 1.5):
    first = coupling_matrix(1, 0.5, J).reshape(3, 2, -1)
    second = coupling_matrix(0.5, 1, J).reshape(2, 3, -1).transpose(1, 0, 2)
    assert np.allclose(first, sign(1.5 - J) * second)

# ---- one electron in s, p, d orbitals: half-integer J ----
s_one = angular_momentum(0.5)
identity9 = np.eye(9)
one_terms = [((0, identity9[:, 0:1]), (0.5, np.eye(2))),
             ((1, identity9[:, 1:4]), (0.5, np.eye(2))),
             ((2, identity9[:, 4:9]), (0.5, np.eye(2)))]
error_one = 0.0
for k in (1, 2):
    C = harmonic_matrices(k, (0, 1, 2))
    V = {(q, p): np.kron(C[q], s_one[p]) for q in C for p in s_one}
    error_one = max(error_one, check_double(V, k, 1, one_terms),
                    check_single(C, k, True, one_terms)[0])
error_one = max(error_one, check_single(s_one, 1, False, one_terms)[0])

# ---- one electron in each of two p shells ----
w1, w2 = 1.0, 0.4
I2, I3 = np.eye(2), np.eye(3)
C2, l_one = harmonic_matrices(2, (1,)), angular_momentum(1)
terms = {}
for L, letter in enumerate("SPD"):
    for S in (0, 1):
        terms[str(2 * S + 1) + letter] = ((L, coupling_matrix(1, 1, L)),
                                          (S, coupling_matrix(0.5, 0.5, S)))
all_terms = list(terms.values())


def two_shell(op, one, a, b):
    return {q: a * np.kron(m, one) + b * np.kron(one, m)
            for q, m in op.items()}


U = two_shell(C2, I3, w1, w2)
T = two_shell(s_one, I2, w1, w2)
L_total, S_total = two_shell(l_one, I3, 1, 1), two_shell(s_one, I2, 1, 1)
V = {(q, p): w1 * np.kron(np.kron(C2[q], I3), np.kron(s_one[p], I2))
     + w2 * np.kron(np.kron(I3, C2[q]), np.kron(I2, s_one[p]))
     for q in C2 for p in s_one}
LS = {(q, p): np.kron(L_total[q], S_total[p]) for q in L_total for p in S_total}

error_nine = max(check_double(V, 2, 1, all_terms),
                 check_double(LS, 1, 1, all_terms))
error_orb, U_full = check_single(U, 2, True, all_terms)
error_spin, T_full = check_single(T, 1, False, all_terms)

D3, P3, P1 = terms["3D"], terms["3P"], terms["1P"]
element_V = double_reduced(V, 2, 1, D3, P3)
element_U = reduced(U, 2, D3[0], P3[0])
element_S = reduced(S_total, 1, D3[1], P3[1])
element_T = reduced(T, 1, P3[1], P1[1])
assert abs(element_V - element_U * element_S) > 0.1
unit_spin = {(q, 0): m for q, m in U_full.items()}
element_unit = double_reduced(unit_spin, 2, 0, D3, P3)
assert abs(element_unit - np.sqrt(3) * element_U) < TOL
element_LS = double_reduced(LS, 1, 1, D3, D3)
product_LS = reduced(L_total, 1, D3[0], D3[0]) * reduced(S_total, 1, D3[1], D3[1])
assert abs(element_LS - product_LS) < TOL

print("All quantities are dimensionless (angular momenta in units of hbar)")
print(f"shell weights: w1 = {w1:.1f}, w2 = {w2:.1f}")
print(f"number of two-electron states: {V[0, 0].shape[0]}")
print(f"<p||C2||p> = {reduced(C2, 2, (1, I3), (1, I3)):.6f}")
print(f"<3D|||sum w C2 s|||3P> = {element_V:.6f}")
print(f"<D||sum w C2||P> = {element_U:.6f}")
print(f"<S=1||total S||S=1> = {element_S:.6f}")
print(f"product of the last two = {element_U * element_S:.6f}")
print(f"ratio doubly reduced / product = {element_V / (element_U * element_S):.6f}")
print(f"<3D|||sum w C2 * 1|||3P> = {element_unit:.6f}")
print(f"<S=1||sum w s||S=0> = {element_T:.6f}")

print("9j case, K=1, <3D_J||[C2 x s]^1||3P_J'>: J J' 9j formula direct")
X1 = couple(V, 2, 1, 1)
for J in (1, 2, 3):
    for J1 in (0, 1, 2):
        if abs(J - J1) <= 1 <= J + J1:
            value = nine_j_formula(2, 1, J, 1, 1, J1, 2, 1, 1, element_V)
            direct = reduced(X1, 1, level(D3, J), level(P3, J1))
            assert abs(value - direct) < TOL
            symbol = nine_j(2, 1, 2, 1, 1, 1, J, J1, 1)
            print(f"  {J} {J1} {symbol:+.6f} {value:+.6f} {direct:+.6f}")

print("orbital case, k=2, <3D_J||sum w C2||3P_J'>: J J' phase 6j formula direct")
for J, J1 in ((1, 1), (1, 2), (2, 0), (2, 1), (2, 2), (3, 1), (3, 2)):
    value = orbital_formula(2, 1, 1, J, J1, 2, element_U)
    direct = reduced(U_full, 2, level(D3, J), level(P3, J1))
    assert abs(value - direct) < TOL
    print(f"  {J} {J1} {sign(2 + 1 + J1 + 2):+.0f} {six_j(2, J, 1, J1, 1, 2):+.6f}"
          f" {value:+.6f} {direct:+.6f}")

print("spin case, kappa=1, <3P_J||sum w s||1P_1>: J phase 6j formula direct")
for J in (0, 1, 2):
    value = spin_formula(1, 0, 1, J, 1, 1, element_T)
    direct = reduced(T_full, 1, level(P3, J), level(P1, 1))
    assert abs(value - direct) < TOL
    print(f"  {J} {sign(1 + 0 + J + 1):+.0f} {six_j(1, J, 1, 1, 0, 1):+.6f}"
          f" {value:+.6f} {direct:+.6f}")

print(f"<3D|||L S|||3D> = {element_LS:.6f}")
print("L.S in 3D_J: J 9j L.S_from_9j [J(J+1)-L(L+1)-S(S+1)]/2")
dot = sum(sign(q) * LS[q, -q] for q in (1, 0, -1))
for J in (1, 2, 3):
    value = nine_j_formula(2, 1, J, 2, 1, J, 1, 1, 0, element_LS)
    from_nine = -np.sqrt(3) * value / np.sqrt(2 * J + 1)
    expected = (J * (J + 1) - 6 - 2) / 2
    vectors = level(D3, J)[1]
    assert np.allclose(dot @ vectors, expected * vectors)
    assert abs(from_nine - expected) < TOL
    print(f"  {J} {nine_j(2, 2, 1, 1, 1, 1, J, J, 0):+.6f}"
          f" {from_nine:+.6f} {expected:+.6f}")

print(f"largest error, one electron in s,p,d: {error_one:.1e}")
print(f"largest error, two shells, 9j formula: {error_nine:.1e}")
print(f"largest error, two shells, orbital 6j formula: {error_orb:.1e}")
print(f"largest error, two shells, spin 6j formula: {error_spin:.1e}")
print("every check passed")
```

It prints:

```
All quantities are dimensionless (angular momenta in units of hbar)
shell weights: w1 = 1.0, w2 = 0.4
number of two-electron states: 36
<p||C2||p> = -1.095445
<3D|||sum w C2 s|||3P> = -0.697137
<D||sum w C2||P> = -0.569210
<S=1||total S||S=1> = 2.449490
product of the last two = -1.394274
ratio doubly reduced / product = 0.500000
<3D|||sum w C2 * 1|||3P> = -0.985901
<S=1||sum w s||S=0> = 0.519615
9j case, K=1, <3D_J||[C2 x s]^1||3P_J'>: J J' 9j formula direct
  1 0 +0.074536 -0.155885 -0.155885
  1 1 +0.000000 -0.000000 -0.000000
  1 2 -0.014907 +0.069714 +0.069714
  2 1 +0.033333 -0.155885 -0.155885
  2 2 +0.029814 -0.180000 -0.180000
  3 2 -0.014907 +0.106489 +0.106489
orbital case, k=2, <3D_J||sum w C2||3P_J'>: J J' phase 6j formula direct
  1 1 +1 -0.223607 +0.381838 +0.381838
  1 2 -1 -0.100000 -0.220454 -0.220454
  2 0 -1 -0.258199 -0.328634 -0.328634
  2 1 +1 +0.074536 -0.164317 -0.164317
  2 2 -1 +0.152753 +0.434741 +0.434741
  3 1 +1 +0.149071 -0.388844 -0.388844
  3 2 -1 -0.163299 -0.549909 -0.549909
spin case, kappa=1, <3P_J||sum w s||1P_1>: J phase 6j formula direct
  0 +1 +0.333333 +0.300000 +0.300000
  1 -1 -0.333333 +0.519615 +0.519615
  2 +1 +0.333333 +0.670820 +0.670820
<3D|||L S|||3D> = 13.416408
L.S in 3D_J: J 9j L.S_from_9j [J(J+1)-L(L+1)-S(S+1)]/2
  1 +0.074536 -3.000000 -3.000000
  2 +0.019245 -1.000000 -1.000000
  3 -0.032530 +2.000000 +2.000000
largest error, one electron in s,p,d: 5.0e-16
largest error, two shells, 9j formula: 6.7e-16
largest error, two shells, orbital 6j formula: 4.4e-16
largest error, two shells, spin 6j formula: 4.4e-16
every check passed
```
